# How a weak in-plane magnetic field raises the ground-subband mass: test program

```python
"""
Result under test: a magnetic field B along y raises the ground-subband mass
for motion along x (perpendicular to B, in the plane) to
    m_x* / m_x = 1 + X,   X = (2 e^2 B^2 / m_x) S,
    S = sum over n != 0 of |<n|z|0>|^2 / (E_n - E_0),
through second order in B. Here z is the confinement direction, E_n and |n>
are the zero-field subband edges and states, and m_x, m_z are band masses.
The direct road diagonalizes H(k_x, B) and takes the curvature in k_x.
Internal units: nm, eV, T; masses are in units of the free-electron mass.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

HB2 = const.hbar**2 / const.m_e / const.e * 1e18      # hbar^2/m0, eV nm^2
FIELD_TO_B = const.e / const.hbar * 1e-18             # e/hbar, nm^-2 per T
GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(260)


class Channel:
    """Confined electron in a sine basis inside a wide hard-wall box."""

    def __init__(self, box, potential, mx, mz, interfaces=(), size=120,
                 origin_shift=0.0):
        edges = [-box / 2, *interfaces, box / 2]
        z, w = [], []
        for a, b in zip(edges[:-1], edges[1:]):
            z.append((a + b) / 2 + (b - a) / 2 * GAUSS_X)
            w.append((b - a) / 2 * GAUSS_W)
        self.z, self.w = np.concatenate(z), np.concatenate(w)
        q = np.arange(1, size + 1)[:, None] * np.pi / box
        phase = q * (self.z + box / 2)
        self.phi = np.sqrt(2 / box) * np.sin(phase)
        slope = np.sqrt(2 / box) * q * np.cos(phase)
        self.inv_mx = 1 / (mx(self.z) if callable(mx) else mx + 0 * self.z)
        inv_mz = 1 / (mz(self.z) if callable(mz) else mz + 0 * self.z)
        self.kinetic = HB2 / 2 * (slope * self.w * inv_mz) @ slope.T
        self.v = potential(self.z)
        self.z_mag = self.z + origin_shift
        self.z_matrix = self.matrix(self.z_mag)

    def matrix(self, values):
        return (self.phi * self.w * values) @ self.phi.T

    def solve(self, k=0.0, field=0.0):
        shifted = k + FIELD_TO_B * field * self.z_mag
        h = self.kinetic + self.matrix(self.v + HB2 / 2 * self.inv_mx * shifted**2)
        return np.linalg.eigh((h + h.T) / 2)

    def curvature(self, field, band=0, dk=0.02):
        e = [self.solve(k, field)[0][band] for k in (-dk, 0.0, dk)]
        return (e[0] + e[2] - 2 * e[1]) / dk**2

    def mass_ratio(self, field, band=0):
        return self.curvature(0.0, band) / self.curvature(field, band)

    def position_sum(self, band=0):
        energy, vec = self.solve()
        elements = vec.T @ self.z_matrix @ vec[:, band]
        others = np.arange(len(energy)) != band
        return np.sum(elements[others]**2 / (energy[others] - energy[band]))


def mass_shift(position_sum, field, mx):
    return 2 * (FIELD_TO_B * field)**2 * HB2 / mx * position_sum


# Example inputs: rough typical GaAs/AlGaAs values
width, barrier, mass = 15.0, 0.25, 0.067
field, density_cm2, temperature = 10.0, 1e11, 4.0
barrier_mass, nonparab, g_factor, permittivity = 0.09, 0.6, 0.44, 13.0
tilt_deg, barrier_thickness = 1.0, 20.0
walls = (-width / 2, width / 2)


def finite_well(z):
    return np.where(np.abs(z) < width / 2, 0.0, barrier)


well = Channel(60.0, finite_well, mass, mass, walls)
energy, vec = well.solve()
gap = energy[1] - energy[0]
z10 = abs(vec[:, 1] @ well.z_matrix @ vec[:, 0])
density_z = (vec[:, 0] @ well.phi)**2
variance = np.sum(well.w * density_z * well.z**2)
S = well.position_sum()
X = mass_shift(S, field, mass)
direct = well.mass_ratio(field)
assert energy[1] < barrier

# Basis and box convergence
other_box = Channel(50.0, finite_well, mass, mass, walls, size=110)
assert abs(other_box.position_sum() / S - 1) < 1e-3

# Weak-field coefficient, and a remainder of fourth order in the field
assert abs((well.mass_ratio(1.0) - 1) / mass_shift(S, 1.0, mass) - 1) < 0.01
remainder = [1 / well.mass_ratio(b) - 1 + mass_shift(S, b, mass) for b in (2.0, 4.0)]
order = np.log2(remainder[1] / remainder[0])
assert abs(order - 4) < 0.1
assert direct > 1 and abs(direct - 1 - X) < X**2

# Bounds on the position sum
lower, upper = 2 * mass * variance**2 / HB2, variance / gap
assert lower < S < upper

# Diamagnetic shift at k = 0, weak field
dia_weak = well.solve(0.0, 1.0)[0][0] - energy[0]
assert abs(dia_weak / (HB2 / (2 * mass) * FIELD_TO_B**2 * variance) - 1) < 0.01

# Displacement of the moving state that lowers its velocity
k_test = 0.01
state = well.solve(k_test, 1.0)[1][:, 0]
moved = state @ well.z_matrix @ state
predicted_move = -2 * HB2 / mass * k_test * FIELD_TO_B * S
assert abs(moved / predicted_move - 1) < 0.01
velocity_energy = (well.solve(k_test + 0.002, 1.0)[0][0]
                   - well.solve(k_test - 0.002, 1.0)[0][0]) / 0.004
assert abs(velocity_energy / (HB2 / mass * (k_test + FIELD_TO_B * moved)) - 1) < 1e-6

# First excited subband: the same sum has a negative term and the mass falls
S_excited = well.position_sum(1)
excited_ratio = well.mass_ratio(field, 1)
assert S_excited < 0 and excited_ratio < 1
assert abs((well.mass_ratio(1.0, 1) - 1) / mass_shift(S_excited, 1.0, mass) - 1) < 0.02

# Asymmetric well with a displaced origin: diagonal element only shifts k
tilted = Channel(60.0, lambda z: np.where(np.abs(z) < width / 2, 0.003 * z, barrier),
                 mass, mass, walls, origin_shift=5.0)
tilted_state = tilted.solve()[1][:, 0]
z00 = tilted_state @ tilted.z_matrix @ tilted_state
linear = (tilted.solve(0.02, 1.0)[0][0] - tilted.solve(-0.02, 1.0)[0][0]) / 0.04
assert abs(linear / (HB2 / mass * FIELD_TO_B * z00) - 1) < 0.01
assert abs((tilted.mass_ratio(1.0) - 1)
           / mass_shift(tilted.position_sum(), 1.0, mass) - 1) < 0.02

# Parabolic well with unequal masses: closed formula holds at finite field
mx_par, mz_par, quantum = 0.2, 0.9, 0.020
parabola = Channel(40.0, lambda z: mz_par * quantum**2 * z**2 / (2 * HB2), mx_par, mz_par)
X_parabola = (FIELD_TO_B * field * HB2)**2 / (mx_par * mz_par * quantum**2)
assert abs(parabola.mass_ratio(field) - 1 - X_parabola) < 1e-6

# Hard-wall well: explicit state sum against the closed formula
hard = Channel(width, lambda z: 0 * z, mass, mass)
S_hard = (15 - np.pi**2) / (24 * np.pi**4) * mass * width**4 / HB2
assert abs(hard.position_sum() / S_hard - 1) < 1e-8
X_hard = mass_shift(S_hard, field, mass)

# First-order hard-wall function, with hbar = m_z = 1 and width pi
zs = sp.symbols('z', real=True)
norm = sp.sqrt(2 / sp.pi)
ground = norm * sp.cos(zs)
first = norm / 2 * (zs * sp.cos(zs) + (zs**2 - sp.pi**2 / 4) * sp.sin(zs))
assert sp.simplify(-(sp.diff(first, zs, 2) + first) / 2 + zs * ground) == 0
assert first.subs(zs, sp.pi / 2) == 0
overlap = -sp.integrate(sp.expand(zs * ground * first), (zs, -sp.pi / 2, sp.pi / 2))
assert abs(float(overlap) - (15 - np.pi**2) / 24) < 1e-12

# Sizes of effects left out of the example
k_fermi = np.sqrt(2 * np.pi * density_cm2 * 1e-14)
e_fermi = HB2 * k_fermi**2 / (2 * mass)
thermal = const.k * temperature / const.e
dk = 0.002
slope_fermi = (well.solve(k_fermi + dk, field)[0][0]
               - well.solve(k_fermi - dk, field)[0][0]) / (2 * dk)
ratio_fermi = HB2 / mass * k_fermi / slope_fermi


def mass_profile(z):
    return np.where(np.abs(z) < width / 2, mass, barrier_mass)


mismatch = Channel(60.0, finite_well, mass_profile, mass_profile, walls)
bending = (const.e * density_cm2 * 1e4 * width * 1e-9
           / (8 * permittivity * const.epsilon_0))
bent = Channel(60.0, lambda z: finite_well(z)
               - bending * np.minimum(1.0, (2 * z / width)**2), mass, mass, walls)
X_bent = mass_shift(bent.position_sum(), field, mass)
dia = HB2 / (2 * mass) * (FIELD_TO_B * field)**2 * variance
cyclotron = HB2 * FIELD_TO_B * field / mass
zeeman = g_factor * const.value('Bohr magneton in eV/T') * field
decay = np.sqrt(HB2 / (2 * mass * (barrier - energy[0])))
outside = np.sum((well.w * density_z)[np.abs(well.z) > width / 2])
displacement = -2 * HB2 / mass * k_fermi * FIELD_TO_B * field * S

print(f"Well width: {width:.1f} nm")
print(f"Barrier height: {barrier:.2f} eV")
print(f"Band mass: {mass:.3f} m0")
print(f"Magnetic field: {field:.1f} T")
print(f"Sheet density: {density_cm2:.1e} cm^-2")
print(f"Temperature: {temperature:.1f} K")
print(f"Magnetic length: {1/np.sqrt(FIELD_TO_B*field):.3f} nm")
print(f"Ground subband edge: {energy[0]*1e3:.2f} meV")
print(f"First subband gap: {gap*1e3:.2f} meV")
print(f"Position matrix element |z10|: {z10:.3f} nm")
print(f"Position variance: {variance:.3f} nm^2")
print(f"Position sum S: {S:.2f} nm^2/eV")
print(f"Lower bound on S: {lower:.2f} nm^2/eV")
print(f"Upper bound on S: {upper:.2f} nm^2/eV")
print(f"Share of first excited state in S: {100*z10**2/gap/S:.2f} %")
print(f"Mass increase X, second order: {100*X:.3f} %")
print(f"Mass increase, direct diagonalization: {100*(direct-1):.3f} %")
print(f"Ground mass, second order: {mass*(1+X):.5f} m0")
print(f"Ground mass, direct: {mass*direct:.5f} m0")
for b in (2.0, 5.0):
    print(f"At {b:.0f} T, second order / direct increase: "
          f"{100*mass_shift(S,b,mass):.4f} / {100*(well.mass_ratio(b)-1):.4f} %")
print(f"Fitted order of remainder in B: {order:.3f} (no unit)")
print(f"Hard-wall estimate of X: {100*X_hard:.3f} %")
print(f"First excited mass change, second order: {100*mass_shift(S_excited,field,mass):.3f} %")
print(f"First excited mass change, direct: {100*(excited_ratio-1):.3f} %")
print(f"Parabolic test, mx / mz: {mx_par:.1f} / {mz_par:.1f} m0")
print(f"Parabolic test, level spacing: {quantum*1e3:.1f} meV")
print(f"Parabolic test, formula: {100*X_parabola:.5f} %")
print(f"Parabolic test, direct: {100*(parabola.mass_ratio(field)-1):.5f} %")
print(f"Diamagnetic shift, second order: {dia*1e3:.3f} meV")
print(f"Fermi wavevector: {k_fermi:.4f} nm^-1")
print(f"Fermi energy at zero field: {e_fermi*1e3:.3f} meV")
print(f"First-order displacement at Fermi wavevector: {displacement:.3f} nm")
print(f"Linear coupling at Fermi wavevector: {cyclotron*k_fermi*z10*1e3:.3f} meV")
print(f"Velocity-mass increase at Fermi wavevector: {100*(ratio_fermi-1):.3f} %")
print(f"Barrier mass used for mismatch: {barrier_mass:.2f} m0")
print(f"Mass increase with barrier mismatch: {100*(mismatch.mass_ratio(field)-1):.3f} %")
print(f"Non-parabolicity parameter: {nonparab:.1f} eV^-1")
print(f"Non-parabolic mass offset estimate: {200*nonparab*(energy[0]+e_fermi):.2f} %")
print(f"Non-parabolic mass offset added by diamagnetic shift: {200*nonparab*dia:.3f} %")
print(f"Relative permittivity: {permittivity:.1f} (no unit)")
print(f"Electrostatic bending for uniform charge: {bending*1e3:.3f} meV")
print(f"One-electron X in frozen uniform-charge potential: {100*X_bent:.3f} %")
print(f"Size of g factor: {g_factor:.2f} (no unit)")
print(f"Spin splitting: {zeeman*1e3:.3f} meV")
print(f"Bare-mass Landau spacing for {tilt_deg:.0f} degree tilt: "
      f"{cyclotron*np.sin(np.radians(tilt_deg))*1e3:.3f} meV")
print(f"Thermal energy: {thermal*1e3:.3f} meV")
print(f"(Gap - Fermi energy)/thermal energy: {(gap-e_fermi)/thermal:.1f} (no unit)")
print(f"Probability in barriers: {100*outside:.3f} %")
print(f"Amplitude decay length in barrier: {decay:.3f} nm")
print(f"Tunnelling factor through {barrier_thickness:.0f} nm: "
      f"{np.exp(-2*barrier_thickness/decay):.2e} (no unit)")
print("all good")
```

It prints:

```
Well width: 15.0 nm
Barrier height: 0.25 eV
Band mass: 0.067 m0
Magnetic field: 10.0 T
Sheet density: 1.0e+11 cm^-2
Temperature: 4.0 K
Magnetic length: 8.113 nm
Ground subband edge: 17.22 meV
First subband gap: 50.75 meV
Position matrix element |z10|: 3.297 nm
Position variance: 10.940 nm^2
Position sum S: 214.45 nm^2/eV
Lower bound on S: 210.46 nm^2/eV
Upper bound on S: 215.54 nm^2/eV
Share of first excited state in S: 99.86 %
Mass increase X, second order: 11.259 %
Mass increase, direct diagonalization: 11.780 %
Ground mass, second order: 0.07454 m0
Ground mass, direct: 0.07489 m0
At 2 T, second order / direct increase: 0.4504 / 0.4512 %
At 5 T, second order / direct increase: 2.8147 / 2.8467 %
Fitted order of remainder in B: 3.991 (no unit)
Hard-wall estimate of X: 5.129 %
First excited mass change, second order: -2.365 %
First excited mass change, direct: -1.772 %
Parabolic test, mx / mz: 0.2 / 0.9 m0
Parabolic test, level spacing: 20.0 meV
Parabolic test, formula: 1.86141 %
Parabolic test, direct: 1.86141 %
Diamagnetic shift, second order: 1.436 meV
Fermi wavevector: 0.0793 nm^-1
Fermi energy at zero field: 3.573 meV
First-order displacement at Fermi wavevector: -0.587 nm
Linear coupling at Fermi wavevector: 4.515 meV
Velocity-mass increase at Fermi wavevector: 11.694 %
Barrier mass used for mismatch: 0.09 m0
Mass increase with barrier mismatch: 12.371 %
Non-parabolicity parameter: 0.6 eV^-1
Non-parabolic mass offset estimate: 2.50 %
Non-parabolic mass offset added by diamagnetic shift: 0.172 %
Relative permittivity: 13.0 (no unit)
Electrostatic bending for uniform charge: 2.610 meV
One-electron X in frozen uniform-charge potential: 11.517 %
Size of g factor: 0.44 (no unit)
Spin splitting: 0.255 meV
Bare-mass Landau spacing for 1 degree tilt: 0.302 meV
Thermal energy: 0.345 meV
(Gap - Fermi energy)/thermal energy: 136.9 (no unit)
Probability in barriers: 1.188 %
Amplitude decay length in barrier: 1.563 nm
Tunnelling factor through 20 nm: 7.68e-12 (no unit)
all good
```
